# Steady excitation of one pumped Si-H bond in a chain: a program that tests the result

```python
"""Steady vibrational excitation of one pumped Si-H bond in an infinite chain.

Result under test:  n0 = G / sqrt(g (g + 4 w))
  G  net rate at which quanta enter the pumped bond
  g  decay rate of a quantum on any bond
  w  incoherent hopping rate to EACH nearest neighbour
  n0 mean number of quanta on the pumped bond above the thermal background
Also tested: the spatial profile, linearity for harmonic bonds, saturation of
two-level bonds, the hopping rate w = 2 J^2 A/(A^2 + D^2) for coupling J,
coherence decay A and detuning D (angular frequencies), and the effect of
first-quantum hopping on a multi-step bond-breaking ladder.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import ive
from scipy.sparse import identity, kron, diags, csc_matrix
from scipy.sparse.linalg import spsolve


def formula(G, g, w):
    return G / np.sqrt(g * (g + 4 * w))


def decay_ratio(g, w):
    return (g + 2 * w - np.sqrt(g * (g + 4 * w))) / (2 * w)


def chain_links(sites, w):
    return w * (np.eye(sites, k=1) + np.eye(sites, k=-1))


def solve_hopping(links, g, G, pumped):
    """Steady occupations from the rate equations for a symmetric link matrix."""
    matrix = np.diag(g + links.sum(axis=1)) - links
    source = np.zeros(len(links))
    source[pumped] = G
    return np.linalg.solve(matrix, source)


def detune_site(links, site, factor):
    changed = links.copy()
    changed[site, :] *= factor
    changed[:, site] *= factor
    return changed


def dipole_links(points, w, spacing):
    """Hopping between all pairs, falling as distance to the power -6."""
    delta = points[:, None, :] - points[None, :, :]
    dist2 = (delta**2).sum(axis=2)
    np.fill_diagonal(dist2, 1.0)
    links = w * (spacing**2 / dist2)**3
    np.fill_diagonal(links, 0.0)
    return links


def solve_density_matrix(sites, J, A, g, G, shift=0.0):
    """Pumped-bond population with coherent coupling J and dephasing A - g."""
    mid = sites // 2
    energy = np.zeros(sites)
    energy[mid] = shift
    H = diags([np.full(sites - 1, J), energy, np.full(sites - 1, J)],
              [-1, 0, 1])
    one = identity(sites)
    loss = np.full((sites, sites), A)
    np.fill_diagonal(loss, g)
    L = -1j * (kron(H, one) - kron(one, H.T)) - diags(loss.ravel())
    source = np.zeros(sites**2, complex)
    source[mid * sites + mid] = -G
    return spsolve(csc_matrix(L), source)[mid * sites + mid].real


def two_bond_mean(G, g, w, thermal, top):
    """Mean quanta on bond 0 from the jump process on levels 0..top."""
    size = top + 1
    gen = np.zeros((size**2, size**2))

    def jump(a, b, c, d, rate):
        if 0 <= c <= top and 0 <= d <= top and rate > 0:
            gen[c * size + d, a * size + b] += rate
            gen[a * size + b, a * size + b] -= rate

    for a in range(size):
        for b in range(size):
            jump(a, b, a + 1, b, (G + g * thermal) * (a + 1))
            jump(a, b, a - 1, b, (G + g * (1 + thermal)) * a)
            jump(a, b, a, b + 1, g * thermal * (b + 1))
            jump(a, b, a, b - 1, g * (1 + thermal) * b)
            jump(a, b, a - 1, b + 1, w * a * (b + 1))
            jump(a, b, a + 1, b - 1, w * b * (a + 1))
    gen[-1, :] = 1.0
    rhs = np.zeros(size**2)
    rhs[-1] = 1.0
    prob = np.linalg.solve(gen, rhs).reshape(size, size)
    return float(np.arange(size) @ prob.sum(axis=1))


def breaking_rate(G, g, w, rungs, sites=201):
    """Weak pumping; only the first quantum hops; arrival at 'rungs' breaks."""
    mid = sites // 2
    total = sites + rungs - 2
    M = np.zeros((total, total))
    links = chain_links(sites, w)
    M[:sites, :sites] = np.diag(g + links.sum(axis=1)) - links
    M[mid, mid] += G
    place = {1: mid}
    for n in range(2, rungs):
        place[n] = sites + n - 2
        M[place[n], place[n]] += n * (g + G)
        M[place[n - 1], place[n]] -= n * (g + G)
    for n in range(1, rungs):
        M[place[n], place[n]] += (n + 1) * G
        if n + 1 < rungs:
            M[place[n + 1], place[n]] -= (n + 1) * G
    source = np.zeros(total)
    source[mid] = G
    return rungs * G * np.linalg.solve(M, source)[place[rungs - 1]]


# ---- Tests of the chain result, in dimensionless rates ----
for g, w in [(1.0, 0.05), (1.0, 1.0), (0.7, 8.0)]:
    G, sites = 0.3, 301
    mid = sites // 2
    n = solve_hopping(chain_links(sites, w), g, G, mid)
    assert abs(n[mid] / formula(G, g, w) - 1) < 1e-9
    lam = decay_ratio(g, w)
    for j in (1, 2, 5):
        assert abs(n[mid + j] / (n[mid] * lam**j) - 1) < 1e-8
    assert abs(n.sum() * g / G - 1) < 1e-9
    integral = quad(lambda t: np.exp(-g * t) * ive(0, 2 * w * t),
                    0, np.inf, limit=300)[0]
    assert abs(G * integral / formula(G, g, w) - 1) < 1e-6

# Limits, judged against the direct matrix solution
n_fast = solve_hopping(chain_links(1001, 400.0), 1.0, 1.0, 500)[500]
n_slow = solve_hopping(chain_links(101, 0.001), 1.0, 1.0, 50)[50]
assert abs(n_fast * 2 * np.sqrt(400.0) - 1) < 1e-3
assert abs(n_slow - (1 - 2 * 0.001)) < 1e-5

# Harmonic bonds obey the linear law; two-level bonds saturate
G, g, w, thermal = 0.3, 1.0, 0.5, 0.1
response = (g + w) / (g * (g + 2 * w))
assert abs(two_bond_mean(G, g, w, thermal, 18)
           - thermal - G * response) < 1e-6
assert abs(two_bond_mean(G, g, w, 0.0, 1)
           - G * response / (1 + 2 * G * response)) < 1e-10

# Hopping rate from coherent dynamics; corrections are of order (J/A)^2 = 1e-4
J, A, g, sites = 1.0, 100.0, 0.02, 41
for shift in (0.0, 150.0):
    links = chain_links(sites, 2 * J**2 / A)
    links = detune_site(links, sites // 2, 1 / (1 + (shift / A)**2))
    hop = solve_hopping(links, g, 1.0, sites // 2)[sites // 2]
    full = solve_density_matrix(sites, J, A, g, 1.0, shift)
    assert abs(full / hop - 1) < 2e-3

# Hopping of the first quantum lowers a four-rung breaking rate only once
ratio = breaking_rate(1e-5, 1.0, 5.0, 4) / breaking_rate(1e-5, 1.0, 0.0, 4)
assert abs(ratio * np.sqrt(1 + 4 * 5.0) - 1) < 1e-3

# ---- Worked example: monohydride line at a silicon step edge ----
# Rough typical inputs
spacing = 0.384          # nm
wavenumber = 2100.0      # cm^-1
lifetime = 1.0           # ns
linewidth = 1.0          # cm^-1, full width at half maximum
charge = 0.1             # effective dynamic charge, units of e
current = 1.0            # nA
fraction = 1e-3          # inelastic fraction
temperature = 300.0      # K
tip_shift = 5.0          # cm^-1
terrace_shift = 5.0      # cm^-1
hot_band_shift = 70.0    # cm^-1
oxide_spacing = 10.0     # nm

per_cm = 2 * np.pi * sc.c * 100 * 1e-9      # cm^-1 to angular rate in ns^-1
omega = wavenumber * per_cm * 1e9           # s^-1
mass = 1.008 * 28.086 / (1.008 + 28.086) * sc.atomic_mass
amplitude = np.sqrt(sc.hbar / (2 * mass * omega))
dipole = charge * sc.e * amplitude
J_joule = dipole**2 / (4 * np.pi * sc.epsilon_0 * (spacing * 1e-9)**3)
J = J_joule / sc.hbar * 1e-9
A = linewidth * per_cm
g = 1 / lifetime
w = 2 * J**2 / A
G = fraction * current * 1e-9 / sc.e * 1e-9
n0 = formula(G, g, w)
lam = decay_ratio(g, w)

sites = 61
mid = sites // 2
links = chain_links(sites, w)
direct = solve_hopping(links, g, G, mid)[mid]
assert abs(direct / n0 - 1) < 1e-5
coherent = solve_density_matrix(sites, J, A, g, G)
assert abs(coherent / n0 - 1) < 0.05

tip_factor = 1 / (1 + (tip_shift / linewidth)**2)
n_tip = solve_hopping(detune_site(links, mid, tip_factor), g, G, mid)[mid]
n_tip_coherent = solve_density_matrix(sites, J, A, g, G, tip_shift * per_cm)

line = np.column_stack([np.arange(201) * spacing, np.zeros(201)])
n_long = solve_hopping(dipole_links(line, w, spacing), g, G, 100)[100]


def terrace_case(rows, half, shift):
    """Triangular terrace around the step line; cross-links to it detuned."""
    points, row_id = [], []
    for r in range(-rows, rows + 1):
        for s in range(-half, half + 1):
            points.append([(s + 0.5 * (r % 2)) * spacing,
                           r * spacing * np.sqrt(3) / 2])
            row_id.append(r)
    on_step = np.array(row_id) == 0
    table = dipole_links(np.array(points), w, spacing)
    cross = on_step[:, None] != on_step[None, :]
    table[cross] *= 1 / (1 + (shift / linewidth)**2)
    centre = rows * (2 * half + 1) + half
    return solve_hopping(table, g, G, centre)[centre]


n_terrace = terrace_case(15, 19, terrace_shift)
n_resonant = terrace_case(15, 19, 0.0)
# Finite-box error must stay below one per cent
assert abs(terrace_case(12, 15, terrace_shift) / n_terrace - 1) < 0.01
assert abs(terrace_case(12, 15, 0.0) / n_resonant - 1) < 0.01

thermal = 1 / np.expm1(sc.hbar * omega / (sc.k * temperature))
saturated = n0 / (1 + 2 * n0)
second_hop = 2 * 2 * w / (1 + (hot_band_shift / linewidth)**2)
w_oxide = w * (spacing / oxide_spacing)**6
n_oxide = formula(G, g, w_oxide)

print(f"Bond spacing                         {spacing:.3f} nm")
print(f"Stretch wavenumber                   {wavenumber:.0f} cm^-1")
print(f"Stretch quantum                      {sc.hbar*omega/sc.e:.4f} eV")
print(f"Lifetime                             {lifetime:.1f} ns")
print(f"Linewidth (full)                     {linewidth:.1f} cm^-1")
print(f"Effective dynamic charge             {charge:.2f} e")
print(f"Tunnel current                       {current:.1f} nA")
print(f"Inelastic fraction                   {fraction:.4f}")
print(f"Temperature                          {temperature:.0f} K")
print(f"Transition amplitude                 {amplitude*1e9:.5f} nm")
print(f"Transition dipole                    {dipole/sc.e*1e9:.6f} e nm")
print(f"Coupling J as wavenumber             {J/per_cm:.4f} cm^-1")
print(f"Coupling J as angular frequency      {J:.3f} ns^-1")
print(f"Coherence decay A                    {A:.2f} ns^-1")
print(f"Ratio J/A                            {J/A:.4f}")
print(f"Decay rate g                         {g:.3f} ns^-1")
print(f"Hopping rate w per neighbour         {w:.3f} ns^-1")
print(f"Pump rate G                          {G:.6f} ns^-1")
print(f"sqrt(g(g+4w))                        {np.sqrt(g*(g+4*w)):.4f} ns^-1")
print(f"n0, chain formula                    {n0:.4e} quanta")
print(f"n0, direct rate matrix               {direct:.4e} quanta")
print(f"G/g, isolated bond = chain total     {G/g:.4e} quanta")
print(f"Reduction factor n0 g/G              {n0*g/G:.4f}")
print(f"Ratio lambda of adjacent bonds       {lam:.4f}")
print(f"Decay length of the profile          {-spacing/np.log(lam):.3f} nm")
print(f"n0 with residual coherence           {coherent:.4e} quanta")
print(f"  change from formula                {100*(coherent/n0-1):+.2f} %")
print(f"n0 with all dipolar hops on line     {n_long:.4e} quanta")
print(f"  change from formula                {100*(n_long/n0-1):+.2f} %")
print(f"Tip shift of pumped bond             {tip_shift:.1f} cm^-1")
print(f"n0 with tip shift, hopping           {n_tip:.4e} quanta")
print(f"n0 with tip shift, density matrix    {n_tip_coherent:.4e} quanta")
print(f"  hopping result / chain formula     {n_tip/n0:.3f}")
print(f"Terrace detuning                     {terrace_shift:.1f} cm^-1")
print(f"n0 with detuned terrace              {n_terrace:.4e} quanta")
print(f"  ratio to chain formula             {n_terrace/n0:.3f}")
print(f"n0 with resonant terrace             {n_resonant:.4e} quanta")
print(f"  ratio to chain formula             {n_resonant/n0:.3f}")
print(f"Thermal occupation                   {thermal:.3e} quanta")
print(f"  thermal / n0                       {100*thermal/n0:.2f} %")
print(f"Two-level saturation change          {100*(saturated/n0-1):+.3f} %")
print(f"Hot-band shift                       {hot_band_shift:.0f} cm^-1")
print(f"Second-quantum hopping, both sides   {second_hop:.5f} ns^-1")
print(f"Second-quantum decay 2g              {2*g:.3f} ns^-1")
print(f"Four-rung test: breaking ratio, w=5g {ratio:.5f}")
print(f"Sparse oxide-interface spacing       {oxide_spacing:.1f} nm")
print(f"Hopping rate at that spacing         {w_oxide:.3e} ns^-1")
print(f"n0 g/G at that spacing               {n_oxide*g/G:.6f}")
print("PASS")
```

It prints:

```
Bond spacing                         0.384 nm
Stretch wavenumber                   2100 cm^-1
Stretch quantum                      0.2604 eV
Lifetime                             1.0 ns
Linewidth (full)                     1.0 cm^-1
Effective dynamic charge             0.10 e
Tunnel current                       1.0 nA
Inelastic fraction                   0.0010
Temperature                          300 K
Transition amplitude                 0.00908 nm
Transition dipole                    0.000908 e nm
Coupling J as wavenumber             0.1692 cm^-1
Coupling J as angular frequency      31.873 ns^-1
Coherence decay A                    188.37 ns^-1
Ratio J/A                            0.1692
Decay rate g                         1.000 ns^-1
Hopping rate w per neighbour         10.786 ns^-1
Pump rate G                          0.006242 ns^-1
sqrt(g(g+4w))                        6.6442 ns^-1
n0, chain formula                    9.3939e-04 quanta
n0, direct rate matrix               9.3939e-04 quanta
G/g, isolated bond = chain total     6.2415e-03 quanta
Reduction factor n0 g/G              0.1505
Ratio lambda of adjacent bonds       0.7384
Decay length of the profile          1.266 nm
n0 with residual coherence           9.5147e-04 quanta
  change from formula                +1.29 %
n0 with all dipolar hops on line     9.1390e-04 quanta
  change from formula                -2.71 %
Tip shift of pumped bond             5.0 cm^-1
n0 with tip shift, hopping           3.5697e-03 quanta
n0 with tip shift, density matrix    3.5706e-03 quanta
  hopping result / chain formula     3.800
Terrace detuning                     5.0 cm^-1
n0 with detuned terrace              5.5546e-04 quanta
  ratio to chain formula             0.591
n0 with resonant terrace             1.5680e-04 quanta
  ratio to chain formula             0.167
Thermal occupation                   4.227e-05 quanta
  thermal / n0                       4.50 %
Two-level saturation change          -0.188 %
Hot-band shift                       70 cm^-1
Second-quantum hopping, both sides   0.00880 ns^-1
Second-quantum decay 2g              2.000 ns^-1
Four-rung test: breaking ratio, w=5g 0.21822
Sparse oxide-interface spacing       10.0 nm
Hopping rate at that spacing         3.458e-08 ns^-1
n0 g/G at that spacing               1.000000
PASS
```
